**Transmission decay of a uniform tight-binding chain outside its band**

For site energy $\varepsilon_0$, nearest-neighbour hopping $h$, spacing $a$ and Fermi energy $E_F$ outside the band, the transmission of a long chain of $N$ sites falls as $e^{-\beta Na}$, with $\beta=(2/a)\,\mathrm{arccosh}(|E_F-\varepsilon_0|/2|h|)$. The program asserts that matrix solutions agree with the closed-form transmission, its decay rate, its prefactor and the phase of the amplitude, for both signs of $h$ and of $E_F-\varepsilon_0$ and for two sets of contacts. It also compares the Green-function transmission with explicit wave matching between unlike electrodes, and the dispersion with the eigenvalues of a ring. Further assertions cover the near-edge and far-from-band limits, the band-edge and in-band behaviour, the energy sensitivity of $\beta$ and the decay rate with second-neighbour hopping. For the model memory gap the output gives $\beta=6.42\ \mathrm{nm}^{-1}$ and a four-site resistance of about 42 MΩ. The printed estimates for temperature, read bias, disorder and direct tunnelling through the host are computed for the same example but are not themselves asserted. Among the effects sized, a 20% hopping spread changes the transmission by a factor of about 2.5 at one standard deviation, and a second-neighbour hopping of one tenth of $h$ lowers $\beta$ by 25%.

## Program and output

```python
"""Exponential decay of transmission through a uniform tight-binding chain.

Result under test: for Fermi energy E outside the band of a chain with site
energy e0, nearest-neighbour hopping h and spacing a, the transmission falls as
exp(-beta*N*a) for large N, with beta = (2/a)*arccosh(|E-e0|/(2|h|)).
N = number of sites; theta = beta*a/2; sigma = contact self-energy on an end
site; gamma = -2*Im(sigma). Energies are in eV, lengths in nm unless stated.
"""
import numpy as np
from scipy import constants as sc


def end_to_end_green(energy, onsite, hop, sigma_left, sigma_right):
    """Green function element between first and last site, by linear solve."""
    onsite = np.asarray(onsite, dtype=float)
    energy = np.asarray(energy, dtype=float)
    n = onsite.shape[-1]
    shape = np.broadcast_shapes(energy.shape, onsite.shape[:-1])
    matrix = np.zeros(shape + (n, n), dtype=complex)
    i = np.arange(n)
    matrix[..., i, i] = energy[..., None] - onsite
    matrix[..., i[:-1], i[1:]] = -hop
    matrix[..., i[1:], i[:-1]] = -hop
    matrix[..., 0, 0] -= sigma_left
    matrix[..., n - 1, n - 1] -= sigma_right
    rhs = np.zeros(shape + (n, 1), dtype=complex)
    rhs[..., n - 1, 0] = 1.0
    return np.linalg.solve(matrix, rhs)[..., 0, 0]


def transmission(energy, onsite, hop, sigma_left, sigma_right):
    green = end_to_end_green(energy, onsite, hop, sigma_left, sigma_right)
    return 4 * np.imag(sigma_left) * np.imag(sigma_right) * np.abs(green)**2


def decay_angle(delta, hop):
    return np.arccosh(abs(delta) / (2 * abs(hop)))


def closed_transmission(delta, hop, n, sigma_left, sigma_right, asymptotic=False):
    theta = decay_angle(delta, hop)
    sign = np.sign(delta)
    growing = np.exp((n + 1) * theta)
    shrinking = np.exp(-(n + 1) * theta)
    for sigma in (sigma_left, sigma_right):
        growing = growing * (1 - sign * sigma * np.exp(-theta) / abs(hop))
        shrinking = shrinking * (1 - sign * sigma * np.exp(theta) / abs(hop))
    denominator = growing if asymptotic else growing - shrinking
    gammas = 4 * np.imag(sigma_left) * np.imag(sigma_right)
    return gammas / hop**2 * 4 * np.sinh(theta)**2 / abs(denominator)**2


def matrix_slope(delta, hop, n, sigma_left, sigma_right):
    """ln T(n) - ln T(n+1) from matrix solutions alone."""
    t1 = transmission(delta, np.zeros(n), hop, sigma_left, sigma_right)
    t2 = transmission(delta, np.zeros(n + 1), hop, sigma_left, sigma_right)
    return np.log(t1 / t2)


# ---- Example parameters (rough model values, filamentary oxide memory cell)
spacing = 0.30
hopping = -0.40
level = 1.20            # site energy above the Fermi energy, which is zero
gamma = 0.40
sites = 4
sigma = -0.5j * gamma
delta = -level
theta = decay_angle(delta, hopping)
beta = 2 * theta / spacing
edge_distance = level - 2 * abs(hopping)
length = (sites + 1) * spacing

# ---- Dispersion from diagonalization of a ring
ring_size = 12
ring = level * np.eye(ring_size)
for j in range(ring_size):
    ring[j, (j + 1) % ring_size] = ring[(j + 1) % ring_size, j] = hopping
bloch = level + 2 * hopping * np.cos(2 * np.pi * np.arange(ring_size) / ring_size)
assert np.allclose(np.linalg.eigvalsh(ring), np.sort(bloch), atol=1e-12)

# ---- Transmission formula against explicit matching of scattering waves
n = 6
e_left, h_left, c_left = 0.10, -1.50, -0.50
e_right, h_right, c_right = -0.30, -1.10, -0.35
k_left = np.arccos((0 - e_left) / (2 * h_left))
k_right = np.arccos((0 - e_right) / (2 * h_right))
system = np.zeros((n + 2, n + 2), dtype=complex)   # unknowns: r, chain, t
source = np.zeros(n + 2, dtype=complex)
system[0, 0] = -e_left - h_left * np.exp(1j * k_left)
system[0, 1] = -c_left
source[0] = e_left + h_left * np.exp(-1j * k_left)
for j in range(1, n + 1):
    system[j, j] = -level
    system[j, j - 1] = -c_left if j == 1 else -hopping
    system[j, j + 1] = -c_right if j == n else -hopping
source[1] = c_left
system[n + 1, n + 1] = -e_right - h_right * np.exp(1j * k_right)
system[n + 1, n] = -c_right
waves = np.linalg.solve(system, source)
speed_ratio = h_right * np.sin(k_right) / (h_left * np.sin(k_left))
t_waves = abs(waves[-1])**2 * speed_ratio
s_left = c_left**2 * np.exp(1j * k_left) / h_left
s_right = c_right**2 * np.exp(1j * k_right) / h_right
t_green = transmission(0.0, np.full(n, level), hopping, s_left, s_right)
assert abs(t_waves / t_green - 1) < 1e-8

# ---- Closed form, decay rate, prefactor and phase; both signs, two contacts
for hop in (-0.4, 0.4):
    for d in (-1.2, 0.95, 2.0):
        th = decay_angle(d, hop)
        for sl, sr in ((-0.2j, -0.2j), (0.15 - 0.3j, -0.1 - 0.05j)):
            for n in (1, 2, 3, 7):
                direct = transmission(d, np.zeros(n), hop, sl, sr)
                assert abs(closed_transmission(d, hop, n, sl, sr) / direct - 1) < 1e-9
            assert abs(matrix_slope(d, hop, 24, sl, sr) - 2 * th) < 1e-7
            direct = transmission(d, np.zeros(24), hop, sl, sr)
            limit = closed_transmission(d, hop, 24, sl, sr, asymptotic=True)
            assert abs(limit / direct - 1) < 1e-7
            ratio = (end_to_end_green(d, np.zeros(25), hop, sl, sr)
                     / end_to_end_green(d, np.zeros(24), hop, sl, sr))
            phase = 0.0 if hop * d > 0 else np.pi
            assert abs(ratio - np.exp(1j * phase - th)) < 1e-7

# ---- Near-edge limit, with the mass from numerical band curvature in SI
a_si = spacing * 1e-9
dk = 1e-3 / a_si


def band_joule(k):
    return sc.e * (level + 2 * hopping * np.cos(k * a_si))


curvature = (band_joule(dk) - 2 * band_joule(0.0) + band_joule(-dk)) / dk**2
mass = sc.hbar**2 / curvature
mass_formula = sc.hbar**2 / (2 * abs(hopping) * sc.e * a_si**2)
assert abs(mass / mass_formula - 1) < 1e-5
small = 0.004
slope = matrix_slope(-2 * abs(hopping) - small, hopping, 200, sigma, sigma)
kappa_small = np.sqrt(2 * mass * small * sc.e) / sc.hbar
assert abs(slope / (2 * kappa_small * a_si) - 1) < 1e-3
beta_mass = 2 * np.sqrt(2 * mass * edge_distance * sc.e) / sc.hbar * 1e-9

# ---- Far-from-band limit
far = 50 * abs(hopping)
assert abs(matrix_slope(far, hopping, 8, sigma, sigma) / (2 * np.log(50)) - 1) < 1e-3
beta_far = 2 * np.log(level / abs(hopping)) / spacing

# ---- Band edge: inverse-square law; inside the band: no exponential decay
edge = -2 * abs(hopping)
edge_ratio = (transmission(edge, np.zeros(400), hopping, sigma, sigma)
              / transmission(edge, np.zeros(800), hopping, sigma, sigma))
assert abs(edge_ratio / 4 - 1) < 0.02
inside = [float(transmission(0.3 * abs(hopping), np.zeros(n), hopping, sigma, sigma))
          for n in range(40, 81)]
assert min(inside) > 0.1

# ---- Sensitivity of the decay rate to the energy offset
step = 1e-3
sensitivity = 1 / (spacing * abs(hopping) * np.sinh(theta))
numeric = (matrix_slope(delta - step, hopping, 24, sigma, sigma)
           - matrix_slope(delta + step, hopping, 24, sigma, sigma)) / (2 * step * spacing)
assert abs(numeric / sensitivity - 1) < 1e-4

# ---- Conductance of the example
g0 = 2 * sc.e**2 / sc.h
chain = np.full(sites, level)
t_example = float(transmission(0.0, chain, hopping, sigma, sigma))
prefactor = (closed_transmission(delta, hopping, sites, sigma, sigma, True)
             * np.exp(2 * sites * theta))

# ---- Neglected effect: temperature
grid = np.linspace(-0.9, 2.3, 6401)


def thermal_transmission(n, kelvin):
    kt = sc.k * kelvin / sc.e
    weight = 1 / (4 * kt * np.cosh(grid / (2 * kt))**2)
    values = transmission(grid, np.full(n, level), hopping, sigma, sigma)
    return np.trapezoid(values * weight, grid) if hasattr(np, "trapezoid") \
        else np.trapz(values * weight, grid)


thermal = {}
for kelvin in (300, 358):
    enhancement = thermal_transmission(sites, kelvin) / t_example
    crossover = next(n for n in range(1, 21) if thermal_transmission(n, kelvin)
                     > 2 * transmission(0.0, np.full(n, level), hopping, sigma, sigma))
    thermal[kelvin] = (enhancement, crossover)

# ---- Neglected effect: read bias with a linear potential drop
bias = 0.2
position = np.arange(1, sites + 1) / (sites + 1)
nodes, weights = np.polynomial.legendre.leggauss(24)
tilted = chain + bias * (0.5 - position)
window = transmission(0.5 * bias * nodes, tilted, hopping, sigma, sigma)
mean_window = 0.5 * np.sum(weights * window)
bias_ratio = mean_window / t_example
current = g0 * bias * mean_window
field = bias / (length * 1e-7) / 1e6

# ---- Neglected effect: disorder
rng = np.random.default_rng(1)
samples = 4000
site_spread, hop_spread = 0.10, 0.20
random_sites = level + site_spread * rng.standard_normal((samples, sites))
random_hops = hopping * (1 + hop_spread * rng.standard_normal((samples, sites - 1)))
log_site = np.log(transmission(0.0, random_sites, hopping, sigma, sigma) / t_example)
log_hop = np.log(transmission(0.0, np.tile(chain, (samples, 1)), random_hops,
                              sigma, sigma) / t_example)

# ---- Neglected effect: second-neighbour hopping
second = 0.1 * hopping
roots = np.roots([4 * second, 2 * hopping, -2 * second - delta])
theta_second = min(abs(np.arccosh(roots.astype(complex)).real))


def second_neighbour_green(n):
    m = -level * np.eye(n, dtype=complex)
    m -= hopping * (np.eye(n, k=1) + np.eye(n, k=-1))
    m -= second * (np.eye(n, k=2) + np.eye(n, k=-2))
    m[0, 0] -= sigma
    m[-1, -1] -= sigma
    return np.linalg.solve(m, np.eye(n)[:, -1])[0]


slope_second = 2 * np.log(abs(second_neighbour_green(30) / second_neighbour_green(31)))
assert abs(slope_second / (2 * theta_second) - 1) < 1e-6
beta_second = 2 * theta_second / spacing

# ---- Neglected effect: direct tunnelling through the host oxide
barrier, host_mass = 2.5, 0.4
beta_host = 2 * np.sqrt(2 * host_mass * sc.m_e * barrier * sc.e) / sc.hbar * 1e-9
host_ratio = np.exp(-(beta_host - beta) * length)

print(f"Site spacing a = {spacing:.2f} nm")
print(f"Hopping h = {hopping:.2f} eV")
print(f"Site energy above Fermi energy = {level:.2f} eV")
print(f"Band edge above Fermi energy = {edge_distance:.2f} eV")
print(f"Contact broadening gamma, each end = {gamma:.2f} eV")
print(f"Number of sites N = {sites}; length (N+1)a = {length:.2f} nm")
print(f"cosh(theta) = {level / (2 * abs(hopping)):.4f}")
print(f"theta = kappa*a = {theta:.4f}")
print(f"kappa = {theta / spacing:.4f} nm^-1")
print(f"beta = {beta:.4f} nm^-1 = {beta / 10:.4f} per angstrom")
print(f"Transmission factor per added site = {np.exp(-2 * theta):.4f}")
print(f"Prefactor C in C*exp(-beta*N*a) = {prefactor:.4f}")
for n in range(1, 9):
    exact = float(transmission(0.0, np.full(n, level), hopping, sigma, sigma))
    limit = closed_transmission(delta, hopping, n, sigma, sigma, True)
    local = matrix_slope(delta, hopping, n, sigma, sigma) / spacing
    print(f"N={n}: T = {exact:.4e}, asymptotic T = {limit:.4e}, "
          f"local beta N to N+1 = {local:.4f} nm^-1")
print(f"Conductance quantum 2e^2/h = {g0 * 1e6:.3f} uS")
print(f"Chain conductance, N={sites} = {g0 * t_example * 1e9:.3f} nS")
print(f"Chain resistance, N={sites} = {1e-6 / (g0 * t_example):.2f} Mohm")
print(f"Effective mass at band edge = {mass / sc.m_e:.3f} electron masses")
print(f"beta from effective-mass formula = {beta_mass:.3f} nm^-1")
print(f"beta from far-from-band formula = {beta_far:.3f} nm^-1")
print(f"d(beta)/d|E-e0| = {sensitivity:.3f} nm^-1 per eV")
print(f"Band-edge control T(400)/T(800) = {edge_ratio:.3f}")
print(f"In-band control, least T for N=40..80 = {min(inside):.3f}")
for kelvin, (enhancement, crossover) in thermal.items():
    print(f"{kelvin} K: conductance / zero-temperature value = {enhancement:.3f}; "
          f"first N with ratio above 2 = {crossover}")
print(f"Read bias = {bias:.2f} V; mean field = {field:.2f} MV/cm")
print(f"Current at read bias = {current * 1e9:.3f} nA")
print(f"Current / linear-response current = {bias_ratio:.3f}")
print(f"Site-energy spread {site_spread:.2f} eV: ln T mean shift = "
      f"{log_site.mean():.3f}, std = {log_site.std():.3f}")
print(f"Hopping spread {100 * hop_spread:.0f} percent: ln T mean shift = "
      f"{log_hop.mean():.3f}, std = {log_hop.std():.3f}")
print(f"Second-neighbour hopping = {second:.3f} eV: beta = {beta_second:.3f} nm^-1")
print(f"Host barrier = {barrier:.2f} eV, host mass = {host_mass:.2f} electron masses")
print(f"Host direct-tunnelling beta = {beta_host:.3f} nm^-1")
print(f"Host / chain exponential factor over {length:.2f} nm = {host_ratio:.2e}")
print("PASS")
```

Printed output:

```
Site spacing a = 0.30 nm
Hopping h = -0.40 eV
Site energy above Fermi energy = 1.20 eV
Band edge above Fermi energy = 0.40 eV
Contact broadening gamma, each end = 0.40 eV
Number of sites N = 4; length (N+1)a = 1.50 nm
cosh(theta) = 1.5000
theta = kappa*a = 0.9624
kappa = 3.2081 nm^-1
beta = 6.4162 nm^-1 = 0.6416 per angstrom
Transmission factor per added site = 0.1459
Prefactor C in C*exp(-beta*N*a) = 0.6791
N=1: T = 1.0000e-01, asymptotic T = 9.9072e-02, local beta N to N+1 = 6.4414 nm^-1
N=2: T = 1.4480e-02, asymptotic T = 1.4454e-02, local beta N to N+1 = 6.4211 nm^-1
N=3: T = 2.1094e-03, asymptotic T = 2.1089e-03, local beta N to N+1 = 6.4169 nm^-1
N=4: T = 3.0769e-04, asymptotic T = 3.0768e-04, local beta N to N+1 = 6.4163 nm^-1
N=5: T = 4.4890e-05, asymptotic T = 4.4890e-05, local beta N to N+1 = 6.4162 nm^-1
N=6: T = 6.5494e-06, asymptotic T = 6.5494e-06, local beta N to N+1 = 6.4162 nm^-1
N=7: T = 9.5554e-07, asymptotic T = 9.5554e-07, local beta N to N+1 = 6.4162 nm^-1
N=8: T = 1.3941e-07, asymptotic T = 1.3941e-07, local beta N to N+1 = 6.4162 nm^-1
Conductance quantum 2e^2/h = 77.481 uS
Chain conductance, N=4 = 23.840 nS
Chain resistance, N=4 = 41.95 Mohm
Effective mass at band edge = 1.058 electron masses
beta from effective-mass formula = 6.667 nm^-1
beta from far-from-band formula = 7.324 nm^-1
d(beta)/d|E-e0| = 7.454 nm^-1 per eV
Band-edge control T(400)/T(800) = 3.994
In-band control, least T for N=40..80 = 0.626
300 K: conductance / zero-temperature value = 1.091; first N with ratio above 2 = 9
358 K: conductance / zero-temperature value = 1.136; first N with ratio above 2 = 7
Read bias = 0.20 V; mean field = 1.33 MV/cm
Current at read bias = 5.437 nA
Current / linear-response current = 1.140
Site-energy spread 0.10 eV: ln T mean shift = 0.050, std = 0.403
Hopping spread 20 percent: ln T mean shift = -0.082, std = 0.922
Second-neighbour hopping = -0.040 eV: beta = 4.837 nm^-1
Host barrier = 2.50 eV, host mass = 0.40 electron masses
Host direct-tunnelling beta = 10.246 nm^-1
Host / chain exponential factor over 1.50 nm = 3.20e-03
PASS
```
